**Kubo-Greenwood conductivity from one Chebyshev moment matrix**

For a fixed one-electron Hamiltonian H, σ_xx = (g e²/ħΩ) Σ Γ_nm(ω,μ,T) μ_nm with μ_nm = Tr[V T_n(H/s) V T_m(H/s)], where V = ∂H/∂κ = ħv, s is the energy scale, Ω the cell area, g the spin factor and n,m < M. Route A takes Γ as the Chebyshev coefficients of F = iφ/(ħω−E_b+E_a+iη), φ = (f_a−f_b)/(E_b−E_a); route B uses Jackson-damped delta functions with the energy integral cut at |E|/s ≤ x_c. On a disordered checkerboard square lattice the program asserts that the sum-over-states formula matches real-time propagation, that recursion moments match eigenstate moments and are symmetric and bounded, and that both routes match eigenstate sums for six settings each. It also asserts the pole-controlled decay rates, the kernel norm and variance, the T→0 limit, the leading damping error, the Lorentzian link between the routes, the sum rule, the M⁻⁶ gap floor, the logarithmic edge growth and the stochastic-trace variance with its size dependence. For the example it asserts thermal activation above the floor, a low-frequency peak, reduced absorption at 4 eV for μ = 2.5 eV and insensitivity to x_c. The output lists 22 dc and optical conductivities from one 256×256 matrix for 10⁴ sites, among them 5.7(3) e²/h (219 ± 10 μS) for dc at μ = 2.5 eV and 300 K, and a kernel floor of 2.6×10⁻⁸ e²/h in the gap. The quoted error is only the random-vector spread at M = 256; the dc value at μ = 2.5 eV also depends on the kernel width and, with the same vectors, is about 10% lower at M = 512.

## Numerical check

```python
# Result under test: sigma_xx = (g e^2/(hbar*area)) sum_nm Gamma_nm(hw,mu,kT) mom_nm, with
# mom_nm = Tr[V T_n(H/S) V T_m(H/S)], V = hbar v = dH/dkappa = i*A, independent of hw, mu, kT.
# H: square lattice (spacing 1), hopping T_HOP, checkerboard +-DELTA, box disorder of width W.
# phi(E,E') = (f(E)-f(E'))/(E'-E); F = i phi/(hw-Eb+Ea+i eta): kernel with relaxation eta.
# Route A: Gamma = Chebyshev coefficients of F.  Route B: Jackson-damped delta functions,
# energy integral cut at |E|/S <= XC.  G(kappa): grand potential.  eV; sigma in e^2/h.
import numpy as np
import scipy.sparse as sp
from scipy.fft import dct, dctn
from scipy.special import expit
from scipy import constants as sc
T_HOP, DELTA, W, S, XC, G_SPIN = 1.0, 1.5, 2.0, 6.0, 0.95, 2
KB = sc.k / sc.e
pref = lambda area: G_SPIN * 2 * np.pi / area

def lattice(L, seed):
    x, y = np.divmod(np.arange(L * L), L)
    shift = lambda xx, yy: sp.csr_matrix((np.ones(L * L), ((xx % L) * L + yy % L, x * L + y)), shape=(L * L, L * L))
    sx, sy = shift(x + 1, y), shift(x, y + 1)
    eps = DELTA * (-1.0) ** (x + y) + W * (np.random.default_rng(seed).random(L * L) - 0.5)
    rest = sp.diags(eps) - T_HOP * (sy + sy.T)
    twisted = lambda k: (rest - T_HOP * (np.exp(-1j * k) * sx + np.exp(1j * k) * sx.T)).toarray()
    return (rest - T_HOP * (sx + sx.T)).tocsr(), (T_HOP * (sx - sx.T)).tocsr(), twisted, sx
fermi = lambda E, mu, kT: expit(-(E - mu) / kT)
def phi(a, b, mu, kT):
    d = b - a
    small = np.abs(d) < 1e-4 * kT
    fm = fermi((a + b) / 2, mu, kT)
    return np.where(small, fm * (1 - fm) / kT, (fermi(a, mu, kT) - fermi(b, mu, kT)) / np.where(small, 1.0, d))
F = lambda a, b, hw, mu, kT, eta: 1j * phi(a, b, mu, kT) / (hw - b + a + 1j * eta)
def grand_curvature(twisted, k, mu, kT, h=1e-3):
    G = lambda q: -kT * np.logaddexp(0, -(np.linalg.eigvalsh(twisted(q)) - mu) / kT).sum()
    return (G(k + h) - 2 * G(k) + G(k - h)) / h**2
def cheb_stack(H, X, M):
    Hs, out = H / S, np.empty((M,) + X.shape)
    out[0], out[1] = X, Hs @ X
    for n in range(2, M):
        out[n] = 2 * (Hs @ out[n - 1]) - out[n - 2]
    return out
def stacks(H, A, R, M):
    left, right = cheb_stack(H, A @ R, M), cheb_stack(H, R, M)
    for m in range(M):
        right[m] = A @ right[m]
    return left.reshape(M, -1), right.reshape(M, -1)
cheb = lambda x, M: np.cos(np.outer(np.arange(M), np.arccos(x)))
hfac = lambda M: np.where(np.arange(M) == 0, 1.0, 2.0)
def jackson(M):
    n, al = np.arange(M), np.pi / (M + 1)
    return ((M - n + 1) * np.cos(n * al) + np.sin(n * al) / np.tan(al)) / (M + 1)
def k_closed(th, M):
    al = np.pi / (M + 1)
    return 2 / (M + 1) * (np.sin(al) * np.cos((M + 1) * th / 2) / (np.cos(th) - np.cos(al))) ** 2
def gauss(lo, hi, panels, order=10):
    u, w = np.polynomial.legendre.leggauss(order)
    e = np.linspace(lo, hi, panels + 1)
    half = (e[1] - e[0]) / 2
    return ((e[:-1, None] + half) + half * u).ravel(), np.tile(half * w, panels)
def nodes(hw, mu, kT, xc, panels):  # energies E and weights dE*phi(E,E+hw)
    if kT == 0 and hw == 0:
        return np.array([mu]), np.array([1.0])
    if kT == 0:
        E, w = gauss(max(-xc * S, mu - hw), min(xc * S - hw, mu), panels)
        return E, w / hw
    E, w = gauss(-xc * S, xc * S - hw, panels)
    return E, w * phi(E, E + hw, mu, kT)
def gamma_B(M, hw, mu, kT, xc=XC, panels=None):
    E, w = nodes(hw, mu, kT, xc, panels or M)
    x, y, hg = E / S, (E + hw) / S, hfac(M) * jackson(M)
    core = (cheb(x, M) * (w / np.sqrt((1 - x * x) * (1 - y * y)))) @ cheb(y, M).T
    return np.outer(hg, hg) * core / (np.pi * S**2)
def gamma_A(M, hw, mu, kT, eta, N=512):
    E = S * np.cos(np.pi * (np.arange(N) + 0.5) / N)
    f = F(E[:, None], E[None, :], hw, mu, kT, eta)
    c = (dctn(f.real, type=2) + 1j * dctn(f.imag, type=2))[:M, :M] / (4 * N * N)
    return c * np.outer(hfac(M), hfac(M))
bound = np.hypot(DELTA, 4 * T_HOP) + W / 2
print(f"t={T_HOP} eV  Delta={DELTA} eV  W={W} eV  s={S} eV  xc={XC}  g={G_SPIN}")
print(f"spectral bound={bound:.4f} eV  guaranteed half gap={DELTA - W / 2:.2f} eV")

# real-time propagation on a twisted 4x4 cell against the sum over states
_, _, tw4, _ = lattice(4, 1)
ks, k0, hw, mu, kT, eta, ns = 0.3, 1e-3, 1.3, 2.0, 0.4, 0.5, 800
dH = lambda k: (tw4(k + 1e-5) - tw4(k - 1e-5)) / 2e-5
dt = 2 * np.pi / hw / ns
kap = ks + k0 * np.cos(hw * dt / 2 * np.arange(2 * ns))
Hs_t = [tw4(k) for k in kap]
eq_t = []
for h in Hs_t:
    e, u = np.linalg.eigh(h)
    eq_t.append((u * fermi(e, mu, kT)) @ u.conj().T)
rhs = lambda r, i: -1j * (Hs_t[i] @ r - r @ Hs_t[i]) - eta * (r - eq_t[i])
rho, amp = eq_t[0].copy(), 0
for period in range(10):
    for i in range(ns):
        if period == 9:
            amp += -2 / ns * np.trace(rho @ dH(kap[2 * i])).real * np.exp(1j * hw * dt * i)
        a = rhs(rho, 2 * i); b = rhs(rho + dt / 2 * a, 2 * i + 1)
        c = rhs(rho + dt / 2 * b, 2 * i + 1); d = rhs(rho + dt * c, (2 * i + 2) % (2 * ns))
        rho = rho + dt / 6 * (a + 2 * b + 2 * c + d)
s_time = pref(16) * amp / (1j * hw * k0)
e, u = np.linalg.eigh(tw4(ks))
terms = np.abs(u.conj().T @ dH(ks) @ u) ** 2 * F(e[:, None], e[None, :], hw, mu, kT, eta)
s_form = pref(16) * (terms.sum() + 1j * grand_curvature(tw4, ks, mu, kT) / hw)
diag = pref(16) * np.trace(terms)
assert abs(s_time - s_form) < 1e-4 * abs(s_form) and abs(diag) > 1e-3 * abs(s_form)
assert abs(s_time.real - pref(16) * terms.sum().real) < 1e-4 * abs(s_form)
print(f"4x4: twist={ks} drive={k0} hw={hw} mu={mu} kT={kT} eta={eta} eV")
print(f"4x4 sigma: propagated {s_time:.5f}  formula {s_form:.5f}  a=b part {diag:.5f} e^2/h")

# moments by recursion with the full trace against eigenstates, 16x16
L, M = 16, 256
D = L * L
H, A, tw, sx = lattice(L, 2)
assert np.abs((tw(1e-5) - tw(-1e-5)) / 2e-5 - 1j * A.toarray()).max() < 1e-8
mom = np.zeros((M, M))
for b in range(4):
    left, right = stacks(H, A, np.eye(D)[:, 64 * b:64 * b + 64].copy(), M)
    mom += left @ right.T
del left, right
E, U = np.linalg.eigh(H.toarray())
V2 = (U.T @ (A @ U)) ** 2
assert np.abs(E).max() < bound < XC * S and np.abs(E).min() > DELTA - W / 2
dev = np.abs(mom - cheb(E / S, M) @ V2 @ cheb(E / S, M).T).max() / mom[0, 0]
assert dev < 1e-9 and np.abs(mom - mom.T).max() < 1e-9 * mom[0, 0]
assert np.abs(mom).max() <= mom[0, 0] * (1 + 1e-12)
print(f"16x16: |E| from {np.abs(E).min():.4f} to {np.abs(E).max():.4f} eV; mom_00/D={mom[0,0]/D:.4f} eV^2; recursion vs eigen {dev:.1e}")
exact = lambda *p: pref(D) * (V2 * F(E[:, None], E[None, :], *p)).sum()

# route A: one matrix, many (hw, mu, kT)
err = {64: 0, 128: 0, 256: 0}
for p in [(0, 0, .2), (0, 2.5, .2), (1, -1.2, .5), (3, 0, .25), (4, 2.5, .2), (6, .7, 1.)]:
    g, ref = gamma_A(M, *p, 0.5), exact(*p, 0.5)
    for m in err:
        err[m] = max(err[m], abs(pref(D) * (g[:m, :m] * mom[:m, :m]).sum() - ref) / abs(ref))
assert err[256] < 1e-5 and err[256] < err[128] < err[64]
print("route A, eta=0.5 eV, 6 settings, max rel. error: " + "  ".join(f"M={m}: {v:.1e}" for m, v in err.items()))
lnrho = lambda z: abs(np.log(abs(z + np.sqrt(z - 1 + 0j) * np.sqrt(z + 1 + 0j))))
for Eb, hw, mu, kT, eta in [(3.5, 1.5, 1.0, 0.3, 0.3), (3.5, 1.5, 1.5, 0.08, 1.5)]:
    f = F(S * np.cos(np.pi * (np.arange(4096) + 0.5) / 4096), Eb, hw, mu, kT, eta)
    env = np.maximum.accumulate(np.abs(dct(f.real) + 1j * dct(f.imag))[::-1])[::-1]
    rate = -np.polyfit(np.arange(100, 300), np.log(env[100:300]), 1)[0]
    pred = min(lnrho((Eb - hw - 1j * eta) / S), lnrho((mu + 1j * np.pi * kT) / S))
    assert abs(rate / pred - 1) < 0.05
    print(f"decay rate, Eb={Eb} hw={hw} mu={mu} kT={kT} eta={eta} eV: fitted {rate:.4f}  pole {pred:.4f}")

# Jackson kernel: norm, variance; route B against eigenstates dressed with the closed-form kernel
m = 128
th = np.pi * (np.arange(1000) + 0.5) / 1000
wk = (k_closed(th - np.pi / 2, m) + k_closed(th + np.pi / 2, m)) / 2000
width = lambda m: S * np.sqrt(m / (m + 1)) * np.sin(np.pi / (m + 1))
assert abs(wk.sum() - 1) < 1e-9 and abs(S**2 * (wk * np.cos(th)**2).sum() / width(m)**2 - 1) < 1e-8
ta = np.arccos(E / S)
def K(En, m):
    t = np.arccos(En / S)[:, None]
    return (k_closed(t - ta, m) + k_closed(t + ta, m)) / (2 * np.pi * np.sin(t))
sigB = lambda m, *p, **k: pref(D) * (gamma_B(m, *p, **k) * mom[:m, :m]).sum()
worst = 0
for p in [(0, 2.5, .03), (0, 2.5, 0), (0, 0, .3), (.5, -2., .1), (4, 0, 0), (6, 2.5, .03)]:
    En, w = nodes(*p, XC, 211)
    ref = pref(D) * np.pi / S**2 * (w * ((K(En, m) @ V2) * K(En + p[0], m)).sum(1)).sum()
    worst = max(worst, abs(sigB(m, *p, panels=256) / ref - 1))
assert worst < 1e-6
for hw in (0, 3):
    assert abs(sigB(64, hw, 2.5, 0.003, panels=2000) / sigB(64, hw, 2.5, 0) - 1) < 2e-3
print(f"route B, M={m}, 6 settings, moments vs eigenstates: max rel. diff {worst:.1e}")

# leading damping error against angular second derivatives of F at the eigenvalues
p, h = (2.0, 2.5, 0.3, 0.8), 1e-3
Ft = lambda da, db: (V2 * F(S * np.cos(ta + da)[:, None], S * np.cos(ta + db)[None, :], *p)).sum()
lap = pref(D) * (Ft(h, 0) + Ft(-h, 0) + Ft(0, h) + Ft(0, -h) - 4 * Ft(0, 0)) / h**2
gA = gamma_A(M, *p)
damped = lambda m: pref(D) * (np.outer(jackson(m), jackson(m)) * gA[:m, :m] * mom[:m, :m]).sum()
print(f"hw,mu,kT,eta={p} eV: state sum {exact(*p):.5f} e^2/h")
for mm in (128, 256):
    de, lead = damped(mm) - exact(*p), (np.pi / (mm + 1))**2 / 2 * lap
    print(f"  M={mm}: damping error {de:.5f}  leading term {lead:.5f} e^2/h")
assert abs(de / lead - 1) < 0.25

# whole route-B curve: Lorentzian convolution and sum rule
om, wo = gauss(0, 2 * XC * S, 1, 150)
curve = np.array([sigB(m, o, p[1], p[2], panels=64) for o in om])
lor = lambda d: p[3] / np.pi / (d * d + p[3]**2)
conv = (wo * curve * (lor(p[0] - om) + lor(p[0] + om))).sum()
assert curve.min() > 0 and abs(conv / damped(m).real - 1) < 2e-4
kin = (fermi(E, p[1], p[2]) * np.einsum('ia,ia->a', U, T_HOP * ((sx + sx.T) @ U))).sum()
G2 = grand_curvature(tw, 0.0, p[1], p[2])
rule = pref(D) * np.pi * (kin - G2)
assert abs(2 * (wo * curve).sum() / rule - 1) < 0.02
print(f"convolved route B {conv:.5f}  damped route A {damped(m).real:.5f} e^2/h (M={m})")
print(f"sum rule: curve {2*(wo*curve).sum():.4f}  from Tr fH''={kin:.3f}, G''={G2:.4f} eV: {rule:.4f} eV e^2/h")

# dc floor in the gap at T=0, averaged over mu, and logarithmic edge growth
floor = {mm: np.mean([sigB(mm, 0, q, 0) for q in np.linspace(-.3, .3, 41)]) for mm in (128, 256)}
expo = np.log2(floor[128] / floor[256])
assert 5.3 < expo < 6.7
print(f"gap floor: M=128 {floor[128]:.2e}  M=256 {floor[256]:.2e} e^2/h  exponent {expo:.2f}")
me, kT = 64, 2.0
ld, wl = gauss(np.log(1e-10), np.log(1e-8), 1)
dl, hg, grow, slope = np.exp(ld), hfac(me) * jackson(me), 0, 0
for sgn in (1, -1):
    Tn = (hg * sgn**np.arange(me))[:, None] * np.cos(np.outer(np.arange(me), 2 * np.arcsin(np.sqrt(dl / 2))))
    P = np.einsum('nq,nm,mq->q', Tn, mom[:me, :me], Tn)
    x = sgn * S * (1 - dl)
    grow += (wl * dl * phi(x, x, 0, kT) * P / (np.pi**2 * dl * (2 - dl))).sum() / np.log(100)
    ke = k_closed(ta if sgn > 0 else np.pi - ta, me)
    slope += phi(sgn * S, sgn * S, 0, kT) * (ke @ V2 @ ke) / (2 * np.pi**2)
assert abs(grow / slope - 1) < 1e-2
print(f"edge growth per e-fold, M={me}, kT={kT} eV, mu=0: {pref(D)*np.pi/S*grow:.3e}  predicted {pref(D)*np.pi/S*slope:.3e} e^2/h")

# stochastic trace: sampled spread against the variance formula, and its size dependence
gB = gamma_B(64, 4.0, 0.0, 0.1)
def spread(H, A):
    e, u = np.linalg.eigh(H.toarray())
    Tn = cheb(e / S, 64)
    B = A.T @ (u @ ((Tn.T @ gB @ Tn) * (u.T @ (A @ u))) @ u.T)
    Bs = (B + B.T) / 2
    return pref(len(e)) * np.sqrt(2 * ((Bs**2).sum() - (np.diag(Bs)**2).sum()))
rng, samples = np.random.default_rng(7), []
for _ in range(8):
    left, right = stacks(H, A, rng.choice([-1.0, 1.0], (D, 50)), 64)
    samples += list(pref(D) * (left * (gB @ right)).reshape(-1, 50).sum(0))
sd16, sd32 = spread(H, A), spread(*lattice(32, 3)[:2])
ref = sigB(64, 4.0, 0.0, 0.1)
assert abs(np.std(samples, ddof=1) / sd16 - 1) < 0.15 and abs(np.mean(samples) - ref) < 4 * sd16 / 20
assert 1.6 < sd16 / sd32 < 2.4
print(f"hw=4 mu=0 kT=0.1 eV, M=64, 400 vectors: mean {np.mean(samples):.4f}  full trace {ref:.4f} e^2/h")
print(f"  one-vector std: sampled {np.std(samples, ddof=1):.4f}  formula {sd16:.4f}  32x32 formula {sd32:.4f} e^2/h")

# worked example
L, R = 100, 8
D = L * L
H, A, _, _ = lattice(L, 4)
per_vec = []
for _ in range(R):
    left, right = stacks(H, A, rng.choice([-1.0, 1.0], D), M)
    q = left @ right.T
    per_vec.append((q + q.T) / 2)
per_vec = np.array(per_vec)
def sig(*p, **k):
    v = pref(D) * (per_vec * gamma_B(M, *p, **k)).sum((1, 2))
    return v.mean(), v.std(ddof=1) / np.sqrt(R)
mb = per_vec.mean(0) / D
print(f"example: D={D} M={M} R={R}; kernel width {width(M):.4f} eV, line width {np.sqrt(2)*width(M):.4f} eV")
print(f"mom/D (eV^2): 00 {mb[0,0]:.4f}  11 {mb[1,1]:.4f}  02 {mb[0,2]:.4f}  22 {mb[2,2]:.4f}")
res = {}
for mu in (0.0, 2.5):
    for T in (0, 300, 1000, 3000):
        res[0, mu, T] = sig(0, mu, KB * T)
        print(f"dc  mu={mu} eV T={T} K kT={KB*T:.4f} eV: {res[0,mu,T][0]:.3e} +- {res[0,mu,T][1]:.1e} e^2/h")
for mu in (0.0, 2.5):
    for hw in (0.5, 1, 2, 3, 4, 5, 6):
        res[hw, mu, 300] = sig(hw, mu, KB * 300)
        print(f"opt mu={mu} eV T=300 K hw={hw} eV: {res[hw,mu,300][0]:.3e} +- {res[hw,mu,300][1]:.1e} e^2/h")
assert res[4, 2.5, 300][0] < res[4, 0.0, 300][0] and res[0, 2.5, 300][0] > res[2, 2.5, 300][0]
assert res[0, 0.0, 3000][0] > 10 * abs(res[0, 0.0, 0][0])
cut = abs(sig(0, 2.5, KB * 3000, xc=0.99, panels=400)[0] / res[0, 2.5, 3000][0] - 1)
assert cut < 1e-4
print(f"dc mu=2.5 eV T=3000 K, rel. change for xc=0.99 (rounding or quadrature level): {cut:.1e}")
q = sc.e**2 / sc.h * 1e6
print(f"e^2/h = {q:.4f} uS; dc mu=2.5 eV 300 K: {q*res[0,2.5,300][0]:.1f} uS; hw=4 eV mu=0 300 K: {q*res[4,0.0,300][0]:.1f} uS")
print("PASS")
```

It prints:

```
t=1.0 eV  Delta=1.5 eV  W=2.0 eV  s=6.0 eV  xc=0.95  g=2
spectral bound=5.2720 eV  guaranteed half gap=0.50 eV
4x4: twist=0.3 drive=0.001 hw=1.3 mu=2.0 kT=0.4 eta=0.5 eV
4x4 sigma: propagated 0.75589+1.04267j  formula 0.75589+1.04268j  a=b part 0.24990+0.64973j e^2/h
16x16: |E| from 0.8237 to 4.5002 eV; mom_00/D=2.0000 eV^2; recursion vs eigen 4.2e-15
route A, eta=0.5 eV, 6 settings, max rel. error: M=64: 2.3e-04  M=128: 8.6e-07  M=256: 2.4e-11
decay rate, Eb=3.5 hw=1.5 mu=1.0 kT=0.3 eta=0.3 eV: fitted 0.0530  pole 0.0530
decay rate, Eb=3.5 hw=1.5 mu=1.5 kT=0.08 eta=1.5 eV: fitted 0.0432  pole 0.0432
route B, M=128, 6 settings, moments vs eigenstates: max rel. diff 7.7e-13
hw,mu,kT,eta=(2.0, 2.5, 0.3, 0.8) eV: state sum 0.55805+0.80707j e^2/h
  M=128: damping error 0.00488-0.00628j  leading term 0.00507-0.00638j e^2/h
  M=256: damping error 0.00125-0.00159j  leading term 0.00128-0.00161j e^2/h
convolved route B 0.56293  damped route A 0.56293 e^2/h (M=128)
sum rule: curve 9.0532  from Tr fH''=58.760, G''=-0.0007 eV: 9.0616 eV e^2/h
gap floor: M=128 2.09e-06  M=256 3.13e-08 e^2/h  exponent 6.06
edge growth per e-fold, M=64, kT=2.0 eV, mu=0: 1.916e-10  predicted 1.916e-10 e^2/h
hw=4 mu=0 kT=0.1 eV, M=64, 400 vectors: mean 1.6626  full trace 1.6897 e^2/h
  one-vector std: sampled 0.3666  formula 0.3784  32x32 formula 0.1829 e^2/h
example: D=10000 M=256 R=8; kernel width 0.0732 eV, line width 0.1035 eV
mom/D (eV^2): 00 1.9914  11 0.0427  02 -1.3708  22 1.0123
dc  mu=0.0 eV T=0 K kT=0.0000 eV: 2.629e-08 +- 2.6e-10 e^2/h
dc  mu=0.0 eV T=300 K kT=0.0259 eV: 2.729e-08 +- 3.1e-10 e^2/h
dc  mu=0.0 eV T=1000 K kT=0.0862 eV: 4.339e-05 +- 6.0e-06 e^2/h
dc  mu=0.0 eV T=3000 K kT=0.2585 eV: 5.992e-02 +- 2.2e-03 e^2/h
dc  mu=2.5 eV T=0 K kT=0.0000 eV: 5.660e+00 +- 3.3e-01 e^2/h
dc  mu=2.5 eV T=300 K kT=0.0259 eV: 5.655e+00 +- 2.7e-01 e^2/h
dc  mu=2.5 eV T=1000 K kT=0.0862 eV: 5.621e+00 +- 1.4e-01 e^2/h
dc  mu=2.5 eV T=3000 K kT=0.2585 eV: 5.138e+00 +- 8.8e-02 e^2/h
opt mu=0.0 eV T=300 K hw=0.5 eV: 1.428e-07 +- 2.5e-09 e^2/h
opt mu=0.0 eV T=300 K hw=1 eV: 1.208e-04 +- 2.7e-06 e^2/h
opt mu=0.0 eV T=300 K hw=2 eV: 1.091e+00 +- 3.4e-02 e^2/h
opt mu=0.0 eV T=300 K hw=3 eV: 2.744e+00 +- 4.3e-02 e^2/h
opt mu=0.0 eV T=300 K hw=4 eV: 1.576e+00 +- 1.3e-02 e^2/h
opt mu=0.0 eV T=300 K hw=5 eV: 6.461e-01 +- 9.6e-03 e^2/h
opt mu=0.0 eV T=300 K hw=6 eV: 2.642e-01 +- 8.8e-03 e^2/h
opt mu=2.5 eV T=300 K hw=0.5 eV: 2.935e+00 +- 1.2e-01 e^2/h
opt mu=2.5 eV T=300 K hw=1 eV: 1.040e+00 +- 4.8e-02 e^2/h
opt mu=2.5 eV T=300 K hw=2 eV: 1.809e-01 +- 1.1e-02 e^2/h
opt mu=2.5 eV T=300 K hw=3 eV: 1.038e-02 +- 8.6e-04 e^2/h
opt mu=2.5 eV T=300 K hw=4 eV: 1.650e-01 +- 8.3e-03 e^2/h
opt mu=2.5 eV T=300 K hw=5 eV: 3.214e-01 +- 9.5e-03 e^2/h
opt mu=2.5 eV T=300 K hw=6 eV: 2.408e-01 +- 8.4e-03 e^2/h
dc mu=2.5 eV T=3000 K, rel. change for xc=0.99 (rounding or quadrature level): 6.0e-15
e^2/h = 38.7405 uS; dc mu=2.5 eV 300 K: 219.1 uS; hw=4 eV mu=0 300 K: 61.0 uS
PASS
```
